# Pseudohydrogen charges for the polar faces of a ZnO slab

## Question

I am building a ZnO slab with a Zn-terminated face at the bottom and an O-terminated face at the top. Each face has one dangling bond per $1\times1$ surface cell. I want to saturate both faces so that the interior behaves like bulk ZnO.

With ordinary hydrogen on both faces the total number of electrons is even, and it seems to be just enough to fill all the bonds. Yet I have been told to use "pseudohydrogen" with a fractional nuclear charge, different on the two faces. How do I find these charges by electron counting? If ordinary hydrogen already gives the right total, what is wrong with it? And does the answer still hold for wurtzite, which is the structure I actually have?

## Answer

Your total is right. What fails is its division between the two faces. Counting electrons bond by bond gives the charges, and Gauss's law then shows why the total is not enough.

### Counting one bond

A pseudohydrogen here is a nucleus of charge $q$, in units of $e$, together with $q$ electrons. It is neutral before it bonds. It has one s orbital, so it can form one bond with one dangling orbital.

Zn contributes its two 4s electrons. Its 3d shell is full and stays full, so those ten electrons and ten units of nuclear charge drop out of the count. Oxygen contributes $2s^2 2p^4$, which is six electrons. Each atom has four equivalent neighbours, so share its electrons equally among four bonds:

$$
n_{\rm Zn}=\frac{2}{4}=\frac12,\qquad n_{\rm O}=\frac{6}{4}=\frac32 .
$$

A Zn–O bond then holds $\tfrac12+\tfrac32=2$ electrons, a full bonding orbital. The equal sharing is bookkeeping. It does not say where the electrons sit, and the bond may be strongly polarized towards oxygen.

Cutting a bond removes the partner's share. The cap must bring what is missing from two:

$$
q_{\rm Zn}=2-\frac12=\frac32,\qquad q_{\rm O}=2-\frac32=\frac12 .
$$

So the cap on zinc has charge 1.5 and the cap on oxygen has charge 0.5. Each value is both the nuclear charge and the number of electrons supplied, because the cap is neutral.

For an atom with $Z$ valence electrons in a fourfold-coordinated solid whose two species bring eight electrons together, the same steps give

$$
q=2-\frac{Z}{4}.
$$

For $Z=4$ this is ordinary hydrogen, $q=1$. For $Z=3$ and $Z=5$ it gives 1.25 and 0.75. The rule presupposes full bonding orbitals, empty antibonding orbitals and four bonds per atom, each assigned an equal share of its electrons.

### Why the total does not settle the matter

Take $N$ Zn–O bilayers. Each of the $N$ zinc atoms per cell has four bond directions, and one of them, at the bottom face, is dangling. There are therefore $4N-1$ Zn–O bonds. The two caps add two bonds, so filling everything takes

$$
2\left[(4N-1)+2\right]=8N+2
$$

electrons per cell. The Zn and O atoms bring $2N+6N=8N$. Hence

$$
q_{\rm Zn}+q_{\rm O}=2 .
$$

Ordinary hydrogen on both faces satisfies this equation, as do 1.5 and 0.5. One equation cannot fix two charges. The second condition is that neither face carries a net charge that would put a field through the slab.

### The second condition: the charge of each face

Let $z$ run upwards from the Zn face, and let $C(z)$ be the total charge per cell below height $z$. With no external field below the slab, Gauss's law gives the plane-averaged field

$$
E(z)=\frac{e\,C(z)}{\varepsilon_0 A},
$$

where $A$ is the area of the surface cell. Inside the crystal $C(z)$ oscillates from layer to layer. Its mean over one period, taken deep in the slab, is what produces a steady potential slope. Call this mean the face charge $\sigma$.

Start with zincblende stacking along [111]. If the bond length is $d$, the heights are as follows:

- from a Zn layer up to the next O layer: $d/3$, because three oblique bonds join them;
- from that O layer up to the next Zn layer: $d$, because one vertical bond joins them;
- one full period: $4d/3$.

The first interval is one quarter of the period and the second is three quarters.

We also need to place the electrons. Each O atom is surrounded by four bonding pairs. By tetrahedral symmetry their centres lie at equal distances from the O nucleus along four directions whose unit vectors sum to zero. Now slide all four pairs onto the O nucleus. Moving a charge $Q$ up by $\delta$ lowers $C$ by $Q$ over a length $\delta$, so it changes the mean over a period $L$ by $-Q\delta/L$. For the four pairs the vertical displacements sum to zero, and the mean does not change. Rearranging charge close to the surface does not matter either, since all of it stays below the region where the mean is taken.

After this shift each O layer has charge $+6-8=-2$, and each Zn layer has $+2$. These are counting charges, not a claim that the solid is fully ionic.

**Zn face.** Below the first Zn layer lie the cap nucleus, $+q_{\rm Zn}$, and the Zn–cap pair, $-2$. This pair belongs to no O atom, so it is counted separately. Going upwards:

- past a Zn layer, $C=q_{\rm Zn}-2+2=q_{\rm Zn}$, over one quarter of the period;
- past the next O layer, $C=q_{\rm Zn}-2$, over three quarters.

The mean is

$$
\sigma_{\rm Zn}=\frac14\,q_{\rm Zn}+\frac34\,(q_{\rm Zn}-2)=q_{\rm Zn}-\frac32 .
$$

**O face.** Count from the top downwards. The O–cap pair is one of the four pairs already assigned to the outermost O, so only the cap nucleus is added:

- past an O layer, the charge above is $q_{\rm O}-2$, over one quarter of the period;
- past the next Zn layer, it is $q_{\rm O}$, over three quarters.

Therefore

$$
\sigma_{\rm O}=\frac14\,(q_{\rm O}-2)+\frac34\,q_{\rm O}=q_{\rm O}-\frac12 .
$$

Each face charge vanishes at the value found by bond counting. The two results add up to $q_{\rm Zn}+q_{\rm O}-2=0$, as a neutral slab requires.

### What the wrong choices do

**Ordinary hydrogen on both faces.** All bonds can be filled, but $\sigma_{\rm Zn}=1-\tfrac32=-\tfrac12$ and $\sigma_{\rm O}=+\tfrac12$. The slab is a charged capacitor with half an electron per cell on each plate.

**Bare faces.** The $4N-1$ bonds take $8N-2$ of the $8N$ electrons. If the last two fill the oxygen dangling orbital, $C$ is $+2$ past a Zn layer and $0$ past an O layer. Thus $\sigma_{\rm Zn}=\tfrac14\cdot2=+\tfrac12$, the same capacitor with the opposite sign.

**Charge 1 on Zn and 0.5 on O.** Now even the total is wrong. The caps bring 1.5 electrons where 2 are needed, which leaves half a hole per cell.

### A check by diagonalization

The argument can be tested on a model that knows nothing about assigning pairs to oxygen. I used an sp³ tight-binding slab of 12 bilayers with nearest-neighbour hopping and a $10\times10$ mesh of in-plane wave vectors. The round parameters, in eV, are:

- Zn levels: s 2, p 10; O levels: s $-18$, p 0;
- Zn–O hopping: $ss\sigma=-1.2$, $sp\sigma=2$, $pp\sigma=3$, $pp\pi=-0.6$;
- cap level $9.5-9q$, with cap hopping $ss\sigma=-2$ and $sp\sigma=3$.

The zone-centre bulk gap is 3.64 eV. The capped zincblende slab has 49 states per cell below midgap at every sampled wave vector. They hold 98 electrons, the atoms bring $8\times12=96$, and the caps must supply 2.

For the separate charges, I filled these states, computed the charge on every site, left out the cap nuclei, and averaged the accumulated charge over two bilayers in mid-slab. The nuclear charge needed to cancel this average came out as 1.5000 on the Zn face and 0.5000 on the O face.

Next I lowered the oxygen levels by 3 eV and raised the cap levels by 1 eV, both together. The charge of a Zn site in mid-slab rose from 0.783 to 1.190, but the required cap charges stayed at 1.5000 and 0.5000. This is what the sliding argument predicts: by symmetry, moving the four pairs of an O atom equally along their bonds leaves the mean unchanged. The layer sum shows what adjusts instead. If the sites carry $\pm Q$ and the charge below a Zn layer is $x$, the mean is

$$
\frac14(x+Q)+\frac34x=x+\frac{Q}{4}.
$$

Zero mean requires $x=-Q/4$, which is $-0.196$ in the first case and $-0.298$ in the second. The surface charge adjusts with the ionicity, and the cap charge does not have to.

The same model gave $\sigma_{\rm Zn}=-0.5000$ for ordinary hydrogen on both faces and $+0.5000$ for the bare slab. It is not self-consistent, so these are the charges that would drive a field, not the final state after the electrons respond.

### How large is half an electron per cell?

Take a rough in-plane lattice constant of 0.325 nm and ideal tetrahedral geometry. The cell area is 0.09147 nm² and a bilayer is 0.2654 nm high. The sheet charge is

$$
\frac{0.5\,e}{A}=\frac{0.5\times1.602\times10^{-19}\ \text{C}}{9.147\times10^{-20}\ \text{m}^2}
=0.876\ \text{C/m}^2=87.6\ \mu\text{C/cm}^2 .
$$

Let the electrons screen it with a rough relative permittivity of 4 while the ions stay fixed. In an isolated slab the field is then

$$
F=\frac{0.876\ \text{C/m}^2}{4\,\varepsilon_0}\approx 247\ \text{MV/cm}=24.7\ \text{V/nm}.
$$

Over one bilayer the drop is $24.7\times0.2654\approx6.56$ V, already more than the rough ZnO gap of 3.4 eV would allow. Linear screening cannot be trusted at such a field. The number says that the state with all bonds full and half a charge on each face cannot persist in an extended slab.

With ordinary hydrogen the Zn face is negative, so electron energies are higher there. Electrons leave the highest filled states at the Zn face and enter the lowest empty states at the O face until the total drop is about the gap. These states can be surface bands of the hydrogen-capped faces lying near the bulk band edges, as they are in the model. In this estimate, 12 bilayers would have a drop of $12\times6.56\approx79$ V without transfer. Holding it near 3.4 V leaves a fraction $3.4/79\approx0.04$ of the half charge, so about 0.48 electron per cell has moved. Confinement and band filling, neglected here, reduce the transfer. Both faces end up metallic, although the electron total was correct.

The wrong total is different: with 1 on Zn and 0.5 on O, the half hole per cell is $5.47\times10^{14}$ cm⁻², and it is present at any thickness. In neither case do the carriers come from thermal excitation across the bulk gap: at 300 K the factor $\exp(-E_g/2k_BT)$ for a 3.4 eV gap is about $3\times10^{-29}$.

### What changes in wurtzite

The bond count is the same, so 1.5 and 0.5 remain the starting values. They remove the half-electron mismatch. However, the vertical bond is no longer equivalent by symmetry to the other three, so the four displacements of the pairs need not cancel. The layer spacings may also depart from one quarter and three quarters of the period. What remains is the spontaneous polarization $P$, measured relative to zincblende. In ZnO it leaves a small charge $-\delta$ per cell on the Zn face and $+\delta$ on the O face. The two conditions derived above then give $q_{\rm Zn}=\tfrac32+\delta$ and $q_{\rm O}=\tfrac12-\delta$. The sum is still 2, so all bonds are filled, and both face charges vanish. The value of $\delta$ must be found for your own geometry and functional, for example by adjusting it until the plane-averaged potential is flat in mid-slab. The estimates below are for unshifted caps.

With a rough size of 5 µC/cm² for $P$, the remaining charge is 0.0285 $e$ per cell, about 6% of the half electron. It is still not negligible. With permittivity 4 the field in an isolated slab is

$$
F=\frac{P}{4\,\varepsilon_0}\approx14.1\ \text{MV/cm}=1.41\ \text{V/nm},
$$

and the potential drop reaches the gap at a thickness

$$
t=\frac{E_g}{eF}=\frac{3.4\ \text{V}}{1.41\ \text{V/nm}}\approx2.4\ \text{nm}.
$$

In an effective-mass picture this is a lower estimate. An electron at one face and a hole at the other both have kinetic energy, and neither sits entirely at the extreme of the potential, so the levels meet at a larger thickness. I tested this by imposing the fixed field of 1.41 V/nm on capped wurtzite slabs of the tight-binding model, at the zone centre. Its gap of 3.64 eV gives a simple limit of 2.58 nm. The gap was almost closed at 13 bilayers and closed at 14, so the levels meet between 3.5 and 3.7 nm, close to the lower end. The effective masses of the model are not those of ZnO (its electron mass is about 0.6), so this shows the direction of the correction, not its size for ZnO.

The field had to be imposed because the model itself gives a wurtzite face charge of only $-0.0001\,e$ per cell, far below 0.0285. It has ideal geometry, nearest-neighbour hopping and no self-consistency, and it counts the charge of each site as a point, without any dipole on the atom. I have not determined which of these omissions matters most. The model supports the cap charges, but it is no source for the polarization of ZnO.

### Using this for real ZnO

The lattice constant, gap, permittivity and polarization above are rough values for ZnO, so the fields and thickness limits are estimates, and their extra digits only let you follow the arithmetic. One important assumption is that the ions are fixed. If they relax in the field, the static permittivity applies. It is roughly twice the electronic one, which about halves the field and doubles the simple limit to about 5 nm. The functional works the other way: if it gives only a quarter of the 3.4 eV gap, the fixed-ion limit falls to about 0.6 nm before confinement is counted. For a wurtzite slab, therefore, look at the plane-averaged potential and the edge states even when the caps are right.

Real faces have no fractional nuclei. They can meet the same count by changing their composition. For example, ordinary hydrogen on half of the sites works on either face. On Zn, a capped site has $\sigma=-\tfrac12$ and a bare site with an empty orbital has $+\tfrac12$. On O, a capped site has $+\tfrac12$ and a bare site with a full orbital has $-\tfrac12$. Both averages are zero. This is a statement about counting; which structure forms depends on energies and on the surroundings.

If you want to study one real face, cap only the opposite one. With 1.5 on the Zn side and a bare, unreconstructed O face, the atoms and caps bring $8N+\tfrac32$ electrons. The $4N$ bonds take $8N$, which leaves $\tfrac32$ for the oxygen dangling orbital. This is again a count: the partly filled surface state can extend below the outermost oxygen layer, so make the slab thick enough to keep it away from the capped face. In zincblende stacking the state is a property of the face you are studying, and the cap on the far side neither supplies nor removes the missing half electron. In wurtzite a cap of exactly 1.5 leaves the polarization field. Because the Fermi level at the bare O face lies near the valence band, the field lifts the valence band at the capped Zn face above it even in a thin slab. Up to $\delta$ electrons per cell then move across, leaving holes at the capped face. A thicker slab does not cure this; a cap of $\tfrac32+\delta$ does.

The main computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
In-plane lattice constant (rough input): 0.325 nm
Ideal bond length: 0.1990 nm
Bilayer height: 0.2654 nm
Surface cell area: 0.09147 nm2
Bilayers in slab: 12
Slab thickness, bilayers times height: 3.184 nm
Model bulk gap: 3.639 eV
Bonds per cell, caps included: 49
States below midgap per cell, without spin: 49
Electrons required from both caps: 2 per cell
Cap charge required on Zn: 1.5000 e
Cap charge required on O: 0.5000 e
Gap of saturated zincblende slab: 3.683 eV
Zn site charge in mid-slab: 0.783 e
Zn site charge, more ionic variant: 1.190 e
Variant, cap charge required on Zn: 1.5000 e
Variant, cap charge required on O: 0.5000 e
Zn-face charge, ordinary H on both: -0.5000 e/cell
Zn-face charge, bare slab: 0.5000 e/cell
Zn-face charge, capped wurtzite model: -0.00010 e/cell
Gap of ZnO (rough input): 3.4 eV
Electronic relative permittivity (rough input): 4
Half-electron sheet charge: 87.6 uC/cm2
Its formal screened field: 247 MV/cm
Its potential drop per bilayer: 6.56 V
Holes with caps 1 on Zn and 0.5 on O: 0.50 per cell
Density of these holes: 5.47e+14 cm^-2
Polarization size (rough input): 5 uC/cm2
Polarization charge per cell: 0.0285 e
Field left in capped wurtzite: 14.1 MV/cm
Simple thickness limit, ZnO gap: 2.41 nm
Simple thickness limit, model gap: 2.58 nm
Bilayers at level crossing, tilted model: 14
Thickness at level crossing: 3.72 nm
Temperature: 300 K
Thermal factor exp(-gap/2kT): 2.8e-29
```
